# Subthreshold Swing and Drain-Induced Barrier Lowering from a Capacitor Model

## The problem

A thin n-type channel is switched by the energy barrier between its source and drain. The top of this barrier is treated as one electrical node, coupled to the gate, the drain and the grounded source by capacitances per area $C_G$, $C_D$ and $C_S$. With $C=C_G+C_D+C_S$, the couplings are

$$
a_G=\frac{C_G}{C}=0.88,\qquad a_D=\frac{C_D}{C}=0.035 .
$$

The temperature is 300 K, so that $V_t=kT/q=25.85$ mV, where $q>0$ is the elementary charge. The transistor is below threshold: few electrons occupy the barrier top. Two quantities are asked for.

1. The subthreshold swing $S$: the change of gate voltage that multiplies the current by ten at fixed drain voltage.
2. The drain-induced barrier lowering $D$, quoted as a gate voltage: the reduction of gate voltage that keeps the current constant when the drain voltage rises, per volt of drain voltage. Both drain voltages are many times $V_t$.

## A tempting solution

The current is carried by electrons thermally excited over the barrier, so it varies as $\exp(-E/kT)$, where $E$ is the barrier height above the source Fermi level. A tenfold increase requires $E$ to fall by

$$
kT\ln 10=59.5\ \text{meV}.
$$

The swing is therefore taken to be 59.5 mV per decade. One volt on the drain lowers the barrier by $0.035$ eV, so the drain-induced lowering is taken to be 35 mV/V.

## Where it fails

Both numbers are correct changes of barrier energy, but the questions ask for changes of gate voltage. The last step in each case replaced a millielectronvolt at the barrier by a millivolt at the gate, although the gate moves the barrier by only 0.88 meV per millivolt.

The first answer can be tried out. Raising the gate by 59.5 mV lowers the barrier by $0.88\times59.5=52.4$ meV, which multiplies the current by $10^{0.88}=7.6$, not by ten. In the second case, lowering the gate by 35 mV raises the barrier by 30.8 meV, which does not cancel the 35 meV removed by the drain. Both answers lack the factor $1/a_G$.

## From voltages to barrier height

Let $\psi$ be the node potential, set to zero at zero bias. A positive potential lowers an electron's energy, so

$$
E=E_0-q\psi ,
$$

with $E_0$ the zero-bias barrier. The charge on the node side of the three capacitors equals the change of electron charge there:

$$
C_G(\psi-V_G)+C_D(\psi-V_D)+C_S\psi=-q(N-N_0). \tag{1}
$$

Here $N$ is the electron density per area and $N_0$ its zero-bias value. Deep below threshold the right side is negligible. Collecting the terms in $\psi$ gives $C\psi=C_GV_G+C_DV_D$, hence

$$
\psi=a_GV_G+a_DV_D,\qquad
E=E_0-q(a_GV_G+a_DV_D). \tag{2}
$$

## From barrier height to current

Assume ballistic transport in one parabolic subband of isotropic mass $m$, with spin degeneracy two. Electrons moving towards the drain are filled from the source. Their current per width is

$$
J=q\,\frac{2}{(2\pi)^2}\int_{-\infty}^{\infty}dk_y\int_0^\infty dk_x\,\frac{\hbar k_x}{m}\,f ,
$$

where $f$ is the Fermi function. With $\varepsilon_x=\hbar^2k_x^2/2m$, one has $(\hbar k_x/m)\,dk_x=d\varepsilon_x/\hbar$. The integral of $f$ over $\varepsilon_x$ is $kT\ln\{1+\exp[-(E+\varepsilon_y)/kT]\}$, with $\varepsilon_y=\hbar^2k_y^2/2m$. Setting $k_y=s\sqrt{2mkT}/\hbar$ and $x=\exp(-E/kT)$ gives

$$
J(x)=\frac{q\,kT\sqrt{2mkT}}{2\pi^2\hbar^2}\int_{-\infty}^{\infty}ds\,\ln\!\left(1+xe^{-s^2}\right). \tag{3}
$$

For $x\ll1$ the logarithm is $xe^{-s^2}$ and the integral is $\sqrt\pi\,x$. Then

$$
J=J_0\,e^{-E/kT},\qquad
J_0=\frac{q\,kT\sqrt{2\pi mkT}}{2\pi^2\hbar^2}.
$$

Electrons moving the other way are filled from the drain, whose Fermi level lies lower by $qV_D$. Their current carries an extra factor $e^{-V_D/V_t}$ and is subtracted:

$$
I=J_0\,e^{-E/kT}\left(1-e^{-V_D/V_t}\right). \tag{4}
$$

## The two answers

Insert (2) into (4) and take the logarithm:

$$
\ln I=\ln J_0-\frac{E_0}{kT}+\frac{a_GV_G+a_DV_D}{V_t}
+\ln\!\left(1-e^{-V_D/V_t}\right). \tag{5}
$$

At fixed $V_D$ only the gate term varies. Since $\log_{10}I=\ln I/\ln10$,

$$
S=\left(\frac{\partial\log_{10}I}{\partial V_G}\right)^{-1}
=\frac{V_t\ln10}{a_G}=\frac{59.53\ \text{mV}}{0.88}
=67.6\ \text{mV/decade}.
$$

The mass and the zero-bias barrier have dropped out, because they change the size of the current but not its logarithmic slope.

For the second answer, hold $I$ fixed in (5) and differentiate with respect to $V_D$. The last term contributes

$$
\frac{d}{dV_D}\ln\!\left(1-e^{-V_D/V_t}\right)=\frac{1}{V_t}\,\frac{1}{e^{V_D/V_t}-1},
$$

and therefore

$$
-\left.\frac{dV_G}{dV_D}\right|_I
=\frac{1}{a_G}\left[a_D+\frac{1}{e^{V_D/V_t}-1}\right]. \tag{6}
$$

For large drain bias the second term vanishes, leaving

$$
D=\frac{a_D}{a_G}=\frac{0.035}{0.88}=0.0398=39.8\ \text{mV/V}.
$$

The barrier itself falls by 35 meV per drain volt at fixed gate voltage. The value near 40 mV/V is the gate correction needed to undo that fall.

In the limit $a_G\to1$, the swing approaches 59.5 mV/decade. The couplings are non-negative and add to one, so $a_D$ and $D$ then go to zero.

## How large the drain bias must be

Equation (6) sets a stricter condition than $e^{-V_D/V_t}\ll1$: the thermal term must be small compared with $a_D$. This requires $e^{-V_D/V_t}\ll a_D$, so $V_D$ must lie well above $V_t\ln(1/a_D)=87$ mV.

The condition matters when the lower drain voltage is 50 mV. Applying (5) at the same current and two drain voltages, and subtracting, gives

$$
\frac{V_G^{\rm low}-V_G^{\rm high}}{V_D^{\rm high}-V_D^{\rm low}}
=\frac{a_D}{a_G}+
\frac{V_t}{a_G(V_D^{\rm high}-V_D^{\rm low})}
\ln\frac{1-e^{-V_D^{\rm high}/V_t}}{1-e^{-V_D^{\rm low}/V_t}} .
$$

Between 0.05 and 0.70 V, the thermal term is 7.1 mV/V and the total is 46.8 mV/V. The extra part comes from electrons injected by the drain at low bias, not from electrostatic coupling.

## A GaN channel in numbers

Take an ultrathin GaN film with rough mass $0.20\,m_0$, thickness 3 nm, gate length 20 nm and equivalent oxide thickness 1 nm. The oxide alone gives $C_G=3.45$ µF/cm², so $C=3.45/0.88=3.92$ µF/cm². This places the channel charge at the oxide surface. For a relative film permittivity of about 9.5, charge centred in the film would lower $C_G$ to about 2.1 µF/cm²; with the couplings held fixed, $S$ and $D$ deep below threshold would not change, but the channel-charge correction found below would grow by about 60 percent. The zero-bias barrier is chosen as 0.45 eV, and the current prefactor is $J_0=208$ µA/µm.

At $V_G=0.1$ V and $V_D=0.7$ V, equation (2) gives

$$
E=0.45-0.088-0.0245=0.3375\ \text{eV}.
$$

The current is $208\,e^{-0.3375/0.02585}$ µA/µm, or 0.445 nA/µm. At $V_G=0.2$ V it is 13.4 nA/µm. The ratio is 30.1, or 1.48 decades in 100 mV, which again gives a swing of about 68 mV/decade.

Define threshold by a current of 10 nA/µm. Solving (1) with its charge term, and integrating (3) for both contacts, puts the threshold at 211.31 mV for $V_D=0.20$ V and at 191.41 mV for $V_D=0.70$ V. The shift is $19.90/0.50=39.8$ mV/V, in agreement with $a_D/a_G$.

## Nearer to turn-on

As the barrier falls, the charge in (1) begins to resist the gate. At large $V_D$ the electrons at the barrier come from the source alone. Integrating the Fermi function over half of the momentum plane gives

$$
N=\frac{N_2}{2}\ln(1+x),\qquad N_2=\frac{mkT}{\pi\hbar^2}.
$$

Define the quantum capacitance $C_Q=q\,dN/d\psi$. Since $dx/d\psi=x/V_t$,

$$
C_Q=\frac{qN_2}{2V_t}\,\frac{x}{1+x}.
$$

Differentiating (1) at fixed $V_D$ gives $(C+C_Q)\,d\psi=C_G\,dV_G$, so charge multiplies the swing by $1+C_Q/C$.

Fermi statistics add a second correction. To next order, $\ln(1+xe^{-s^2})=xe^{-s^2}-x^2e^{-2s^2}/2$, and the integral in (3) becomes $\sqrt\pi\,(x-x^2/2^{3/2})$. Thus

$$
\frac{d\ln J}{d\ln x}=\frac{1-2x/2^{3/2}}{1-x/2^{3/2}}\simeq1-\frac{x}{2^{3/2}},
$$

and to leading order

$$
S\simeq\frac{V_t\ln10}{a_G}\left(1+\frac{C_Q}{C}\right)\left(1+\frac{x}{2^{3/2}}\right).
$$

At $V_G=0.37$ V and $V_D=0.70$ V the barrier is 0.101 eV. The factors are 1.034 and 1.007, so $S=70.4$ mV/decade, and the full numerical solution gives the same value to this precision.

The constant-current shift behaves differently. At large $V_D$, constant current means constant $\psi$, and hence constant $N$. Equation (1) then gives $C_G\,dV_G+C_D\,dV_D=0$, so $D=C_D/C_G=a_D/a_G$ survives the charge correction in this model.

## What a real device changes

The 20 nm gate and the 1 nm equivalent oxide are far smaller than in usual GaN power transistors; the example describes a strongly scaled device. The couplings are given inputs, not computed from its geometry, and they are treated as constants. In a real channel the barrier top moves towards the source as the drain voltage rises, so the couplings depend on bias. Take a one-dimensional channel potential that relaxes with a screening length of 3.4 nm under a 20 nm gate, chosen to give $a_G=0.88$ at threshold with $V_D=0.70$ V. Its local ratio $a_D/a_G$ falls from about 44 mV/V at 0.20 V to 32 mV/V at 0.70 V. A measured $D$ is then an average over the drain interval used.

Interface traps break the assumption of an otherwise empty node. A constant density of $10^{12}$ cm⁻² eV⁻¹ adds $C_{it}=0.160$ µF/cm² and a term $C_{it}\psi$ to the left side of (1). The swing grows by the factor $1+C_{it}/C=1.041$, to 70.4 mV/decade. The shift stays at 39.8 mV/V because the term is constant at fixed $\psi$. This treats the traps as part of the barrier-top node. If they sit at the oxide surface while the channel charge is centred in the film, the swing factor is 1.043 and the shift rises slightly, to about 40.5 mV/V. Heating the trap-free device to 398.15 K raises the swing to 89.8 mV/decade, in proportion to $T$.

Tunnelling through the barrier can be sized with a symmetric parabola of height $E$ and length $L$, $E[1-(2z/L)^2]$. Matching its curvature to $-m\omega^2z^2/2$ gives $\omega=\sqrt{8E/m}/L$. An electron of energy $\varepsilon$ along the channel is transmitted through an inverted parabola with probability $\{1+\exp[-2\pi(\varepsilon-E)/\hbar\omega]\}^{-1}$. With $u=(\varepsilon-E)/kT$ and $y=\hbar\omega/2kT$, the thermal average multiplies the current by

$$
\int_{-\infty}^{\infty}\frac{e^{-u}\,du}{1+e^{-\pi u/y}}=\frac{y}{\sin y},\qquad y<\pi .
$$

At the threshold barrier of 0.257 eV, this factor is 1.13 for 20 nm. It weakens as the gate lowers the barrier, because $\omega$ falls with $E$, and the swing rises to 68.5 mV/decade. At 10 nm, with the couplings held fixed, the swing is 72.2 mV/decade; a real shorter device would also have a larger drain coupling. These values are rough, since the barrier height is measured from the source Fermi level and the parabola ignores the drain, which thins the barrier on its side. If the drain half of the parabola falls by a further 0.70 eV over the same distance, solving the wave equation gives a swing of about 69 mV/decade at 20 nm and 76 mV/decade at 10 nm. The wave equation for the finite symmetric barrier gives about 69 and 73 mV/decade. Thinning by the drain therefore adds only a few tenths at 20 nm but about 3 mV/decade at 10 nm. Thinning by the drain also raises the constant-current shift: between 0.20 and 0.70 V, the same barrier model, at 10 nA/µm, gives about 42 mV/V at 20 nm and 60 mV/V at 10 nm. These figures place the source band edge at the Fermi level. With the edge 0.1 eV lower, the 10 nm values rise to about 78 mV/decade and 69 mV/V, while the 20 nm values move by about one unit or less. The result $D=a_D/a_G$ thus needs weak tunnelling as well as couplings that do not change with bias.

Scattering in the channel is also left out. It lowers the current, but leaves $S$ and $D$ unchanged if the fraction of electrons turned back does not depend on the bias. Three further effects can be sized. A hard-wall film with constant mass puts the second subband 0.63 eV above the first, with a Boltzmann factor of $3\times10^{-11}$. In GaN the mass grows with energy, which narrows the spacing and raises this factor by orders of magnitude, but it remains negligible. At threshold with $V_D=0.70$ V, the barrier top lies $0.257+0.70=0.957$ eV above the drain Fermi level. If the band falls by this amount over half the gate length, 10 nm, the mean field there is 0.96 MV/cm, against a rough GaN breakdown field of 3 MV/cm. If the fall is parabolic, the peak field is twice the mean, 1.9 MV/cm. Gate leakage is not modelled: at $V_G=0$ and $V_D=0.70$ V, a leakage density of $7\times10^{-4}$ A/cm² over the gate area would already equal one percent of the channel current. The remaining values are in the numerical output.

## Computed results

```
gate coupling: 0.880; drain coupling: 0.035 (no unit)
source coupling: 0.085 (no unit)
temperature: 300 K; thermal voltage: 25.852 mV
ideal swing at unit gate coupling: 59.53 mV/decade
GaN mass, rough: 0.20 m0
equivalent oxide thickness: 1.0 nm
film thickness: 3.0 nm
gate length: 20 nm
zero-bias barrier: 0.450 eV
gate capacitance: 3.453 uF/cm2
drain capacitance: 0.137 uF/cm2
source capacitance: 0.334 uF/cm2
total capacitance: 3.924 uF/cm2
density scale N2: 2.160e+12 cm^-2
mean injection velocity: 1.203e+07 cm/s
Boltzmann current prefactor: 208.2 uA/um
VG=0.0 V, VD=0.7 V: barrier 0.4255 eV, current 0.0148 nA/um
VG=0.1 V, VD=0.7 V: barrier 0.3375 eV, current 0.4453 nA/um
VG=0.2 V, VD=0.7 V: barrier 0.2495 eV, current 13.39 nA/um
swing, formula: 67.64 mV/decade
swing, numerical: 67.64 mV/decade
barrier fall at fixed gate: 35.00 meV/V
threshold current: 10.0 nA/um
threshold gate voltage at VD=0.05 V: 221.85 mV
threshold gate voltage at VD=0.20 V: 211.31 mV
threshold gate voltage at VD=0.70 V: 191.41 mV
gate shift, formula: 39.77 mV/V
gate shift, VD 0.20 to 0.70 V: 39.80 mV/V
gate shift, VD 0.05 to 0.70 V: 46.83 mV/V
thermal part of last shift: 7.06 mV/V
near turn-on, VG=0.37 V: barrier 0.1008 eV
near turn-on quantum capacitance: 0.1330 uF/cm2
near turn-on charge factor: 1.0339 (no unit)
near turn-on degeneracy factor: 1.0072 (no unit)
near turn-on swing, numerical: 70.43 mV/decade
near turn-on swing, formula: 70.44 mV/decade
trap density: 1.0e+12 cm^-2 eV^-1
trap capacitance: 0.160 uF/cm2
with traps: swing 70.41 mV/decade, shift 39.80 mV/V
swing at 398.15 K: 89.78 mV/decade
swing change for doubled mass: 2.5e-04 mV/decade
subband spacing: 0.627 eV
second-subband Boltzmann factor: 3.0e-11
barrier at threshold, VD=0.70 V: 0.2571 eV
tunnelling at 20 nm: current factor 1.133, swing 68.53 mV/decade
tunnelling at 10 nm: current factor 1.729, swing 72.15 mV/decade
mean drain-side field: 0.96 MV/cm
GaN breakdown field, rough: 3 MV/cm
band drop: 0.957 eV; GaN gap, rough: 3.4 eV
gate leakage for 1% error at VG=0: 7.4e-04 A/cm2
```
